# The Scott function of the Chandrasekhar operator compared with Dirac-Furry: test program

```python
"""
Result under test: the Scott shift of the spinless Chandrasekhar operator
exceeds that of the Dirac-Furry operator (its energy coefficient 1/2 - s is
lower), and the two differ by zeta(3)*gamma^2 at leading order.

Units: hbar = m = c = 1 for the hydrogenic operators; gamma = Z*alpha.
  e(p) = sqrt(1+p^2);  Chandrasekhar operator: e(p) - 1 - gamma/r, two spins
  binding = 1 - eps, where eps is the level including the rest energy
  s(gamma) = sum over states of (binding - Schroedinger binding) / gamma^2
  nu = gamma*eps/sqrt(1-eps^2) = n - defect : effective quantum number
Radial momentum functions are expanded in sinc functions of t = ln p, where
1/r = sqrt(p) K_l sqrt(p) and K_l is a convolution with a known symbol.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, toeplitz
from scipy.special import loggamma, roots_legendre, zeta

STEP, SIZE = 0.1, 571            # spacing and number of points in ln p
L_MAX, LEVELS = 6, 8             # computed partial waves, levels in each
N_BIG, L_BIG = 4000, 200         # ends of the explicit Rydberg and l sums
BASE = -12.0 + STEP * np.arange(SIZE)


def symbol(l, k):
    """Fourier symbol of the convolution kernel Q_l(cosh t)/pi."""
    return 0.5 * np.exp(2 * np.real(loggamma((l + 1 + 1j * k) / 2)
                                    - loggamma((l + 2 + 1j * k) / 2)))


def build_kernels():
    x, w = roots_legendre(1200)
    k = (x + 1) * np.pi / (2 * STEP)
    w = w * np.pi / (2 * STEP)
    cosines = np.cos(np.outer(STEP * np.arange(SIZE), k))
    return [toeplitz(STEP / np.pi * (cosines @ (w * symbol(l, k))))
            for l in range(L_MAX + 2)]


KERNEL = build_kernels()


def top_inverse_levels(gamma, l, l_small=None):
    """Largest 1/eps; with l_small given, the Brown-Ravenhall operator."""
    p = gamma * np.exp(BASE)
    e = np.sqrt(1 + p * p)
    root = np.sqrt(p / e)
    if l_small is None:
        coulomb = root[:, None] * KERNEL[l] * root
    else:
        a = root * np.sqrt((1 + 1 / e) / 2)
        b = root * p / np.sqrt(2 * e * (e + 1))
        coulomb = (a[:, None] * KERNEL[l] * a
                   + b[:, None] * KERNEL[l_small] * b)
    return eigh(np.diag(1 / e), np.eye(SIZE) - gamma * coulomb,
                eigvals_only=True,
                subset_by_index=[SIZE - LEVELS, SIZE - 1])[::-1]


def binding_from_nu(gamma, nu):
    x = (gamma / nu) ** 2
    r = np.sqrt(1 + x)
    return x / (r * (1 + r))


def remainder(gamma, binding, n, lam):
    """Binding/gamma^2 minus its orders gamma^0 and gamma^2."""
    return (binding / gamma**2 - 0.5 / n**2
            - gamma**2 / (2 * n**4) * (n / lam - 0.75))


def first_order_sum(gamma, lam, l):
    """Order gamma^2 of the shift, summed over n > l."""
    return gamma**2 / 2 * (zeta(3, l + 1) / lam - 0.75 * zeta(4, l + 1))


def rydberg_sum(gamma, lam, n_start, defect):
    n = np.arange(n_start, N_BIG + 1, dtype=float)
    r = remainder(gamma, binding_from_nu(gamma, n - defect(n)), n, lam)
    return r.sum() + r[-1] * N_BIG / 2


def solvable_sum(gamma, lam, l):
    """Klein-Gordon (lam = l+1/2) or Dirac (lam = j+1/2) remainder sum."""
    d = lam - np.sqrt(lam**2 - gamma**2)
    return rydberg_sum(gamma, lam, l + 1, lambda n: d)


def scott_chandrasekhar(gamma):
    """Total s, shifts per orbital by l, remainders by l, defect error."""
    total = 1.25 * zeta(2) * gamma**2
    shifts, rests, error = [], [], 0.0
    for l in range(L_MAX + 1):
        lam = l + 0.5
        inv = top_inverse_levels(gamma, l)
        n = l + 1.0 + np.arange(LEVELS)
        d = n - gamma / np.sqrt(inv**2 - 1)
        trial = np.polyfit(1 / n[-6:-1]**2, d[-6:-1], 2)
        error = max(error, abs(np.polyval(trial, 1 / n[-1]**2) - d[-1]))
        fit = np.polyfit(1 / n[-5:]**2, d[-5:], 2)
        rest = remainder(gamma, (inv - 1) / inv, n, lam).sum()
        rest += rydberg_sum(gamma, lam, l + 1 + LEVELS,
                            lambda m: np.polyval(fit, 1 / m**2))
        rests.append(rest)
        shifts.append(rest + first_order_sum(gamma, lam, l))
        total += 2 * (2 * l + 1) * rest
    tail = sum(2 * (2 * l + 1) * solvable_sum(gamma, l + 0.5, l)
               for l in range(L_MAX + 1, L_BIG + 1))
    return total + tail, np.array(shifts), np.array(rests), error, tail


def scott_dirac(gamma):
    """Total s and the contributions by l, all spin states included."""
    total = (1.25 * zeta(2) - zeta(3)) * gamma**2
    parts = []
    for l in range(L_BIG + 1):
        part = 0.0
        for k in (l + 1, l):
            if k > 0:
                rest = solvable_sum(gamma, float(k), l)
                total += 2 * k * rest
                part += 2 * k * (rest + first_order_sum(gamma, k, l))
        parts.append(part)
    return total, np.array(parts)


# --- the kernel symbol against quadrature of the Legendre functions
for l in (0, 1):
    for k in (0.0, 1.7):
        def integrand(t):
            q0 = 2 * np.arctanh(np.exp(-t))
            q = q0 if l == 0 else np.cosh(t) * q0 - 1
            return q * np.cos(k * t) * 2 / np.pi
        value = (quad(integrand, 0, 1, limit=200)[0]
                 + quad(integrand, 1, 30, limit=200)[0])
        assert abs(value - symbol(l, k)) < 1e-7

# --- Schroedinger levels and <p^4>/8 from the same grid
p = np.exp(BASE)
for n, l in ((1, 0), (3, 0), (3, 1), (4, 3)):
    kin = (p * p + 1 / n**2) / 2
    root = np.sqrt(p / kin)
    val, vec = eigh(root[:, None] * KERNEL[l] * root,
                    subset_by_index=[SIZE - 5, SIZE - 1])
    assert abs(val[::-1][n - l - 1] - 1) < 1e-9
    g2 = vec[:, ::-1][:, n - l - 1] ** 2 / kin
    low = p < 1e8
    p4 = np.sum((p**4 * g2)[low]) / np.sum(g2) / 8
    assert abs(p4 / ((n / (l + 0.5) - 0.75) / (2 * n**4)) - 1) < 1e-5

# --- Dirac level formula against diagonalization of the Dirac matrix
g_test = 0.3
cut = BASE < 14
p = g_test * np.exp(BASE[cut])
m = p.size
sp = np.sqrt(p)
for l, l_small in ((0, 1), (1, 0)):
    big = sp[:, None] * KERNEL[l][:m, :m] * sp
    small = sp[:, None] * KERNEL[l_small][:m, :m] * sp
    matrix = np.block([[np.eye(m) - g_test * big, np.diag(p)],
                       [np.diag(p), -np.eye(m) - g_test * small]])
    ev = eigh(matrix, eigvals_only=True)
    ev = ev[ev > 0][:3]
    n = l + 1 + np.arange(3)
    exact = 1 - binding_from_nu(g_test, n - 1 + np.sqrt(1 - g_test**2))
    assert np.max(np.abs(ev - exact)) < 1e-7

# --- contact term of order gamma^3 from the Born integral and from 1s levels
born = quad(lambda q: 0.5 / (1 + np.sqrt(1 + q * q))**2, 0, np.inf)[0]
contact = 8 * born / np.pi
small_g = np.array([0.01, 0.02, 0.04])
lam1s = np.array([top_inverse_levels(g, 0)[0] for g in small_g])
y = np.array([-remainder(g, (v - 1) / v, 1.0, 0.5) / g**3
              for g, v in zip(small_g, lam1s)])
design = np.column_stack([np.ones(3), small_g * np.log(small_g), small_g])
contact_numeric = np.linalg.solve(design, y)[0]
assert abs(born - 1 / 3) < 1e-8
assert abs(contact_numeric / contact - 1) < 0.03

# --- leading difference of the two Scott functions at small gamma
g0 = 0.01
ratio = ((scott_chandrasekhar(g0)[0] - scott_dirac(g0)[0])
         / (zeta(3) * g0**2))
assert abs(ratio - (1 - 2 * contact * g0)) < 0.006

# --- Scott functions for real nuclear charges
alpha = const.fine_structure
charges = (20, 40, 60, 80)
table = []
for Z in charges:
    gamma = Z * alpha
    s_c, shifts, rests, error, tail = scott_chandrasekhar(gamma)
    s_d, parts = scott_dirac(gamma)
    assert error < 1e-5
    assert s_c > s_d
    for l in range(1, L_MAX + 1):
        eta = gamma**2 / ((l + 0.5)**2 - 3 * gamma**2)
        assert 0 < shifts[l] < eta / (1 - eta) * 0.5 * zeta(2, l + 1)
    table.append((Z, gamma, s_c, s_d))

# gamma, shifts, parts, tail now belong to the heaviest atom of the list
deviation = [abs(rests[l] / solvable_sum(gamma, l + 0.5, l) - 1)
             for l in (3, L_MAX)]
assert deviation[1] < deviation[0] and deviation[1] < 0.2

# --- Dirac shell sums minus Schroedinger ones, order gamma^2 only in the tail
direct, n_direct = 0.0, 300
for n in range(1, n_direct + 1):
    k = np.arange(1, n + 1, dtype=float)
    degeneracy = 4 * k
    degeneracy[-1] = 2 * n
    b = binding_from_nu(gamma, n - k + np.sqrt(k * k - gamma**2))
    direct += np.sum(degeneracy * b) / gamma**2 - 1
direct += gamma**2 * (1.25 / (n_direct + 0.5) - 0.5 / n_direct**2)
assert abs(direct - s_d) < 1e-5

# --- regularized traces: Dirac <= Brown-Ravenhall <= Chandrasekhar
mu = gamma**2 / (2 * 4.5**2)
trace_c = trace_br = trace_d = 0.0
for l in range(4):
    inv = top_inverse_levels(gamma, l)
    bind = (inv - 1) / inv
    trace_c += 2 * (2 * l + 1) * np.maximum(bind - mu, 0).sum()
    if l == 0:
        c_1s = bind[0]
    if l == 1:
        c_2p = bind[0]
for k in range(1, 5):
    for l, l_small in ((k - 1, k), (k, k - 1)):
        inv = top_inverse_levels(gamma, l, l_small)
        bind = (inv - 1) / inv
        n = l + 1 + np.arange(LEVELS)
        dirac = binding_from_nu(gamma, n - k + np.sqrt(k * k - gamma**2))
        assert np.all(bind > dirac - 1e-10)
        trace_br += 2 * k * np.maximum(bind - mu, 0).sum()
        trace_d += 2 * k * np.maximum(dirac - mu, 0).sum()
        if (k, l) == (1, 0):
            d_1s, br_1s = dirac[0], bind[0]
        if (k, l) == (1, 1):
            d_2p_half = dirac[0]
        if (k, l) == (2, 1):
            d_2p_three = dirac[0]
assert trace_d < trace_br < trace_c
assert d_2p_half > c_2p > d_2p_three

# --- output
c2 = 1 / alpha**2
hartree_kev = const.physical_constants["Hartree energy in eV"][0] / 1000
print(f"speed of light c = {1 / alpha:.6f} a.u.")
print(f"critical coupling 2/pi = {2 / np.pi:.6f}, Z = {2/np.pi/alpha:.2f}")
print(f"(5/4) zeta(2) = {1.25 * zeta(2):.6f}")
print(f"zeta(3) = {zeta(3):.6f}")
print(f"(5/4) zeta(2) - zeta(3) = {1.25 * zeta(2) - zeta(3):.6f}")
print(f"Born integral = {born:.6f}")
print(f"1s contact coefficient 8/(3 pi) = {contact:.5f}")
print(f"  same, extrapolated from 1s levels = {contact_numeric:.5f}")
print(f"gamma = {g0}: (s_C-s_D)/(zeta(3) gamma^2) = {ratio:.4f}")
print(f"  two-term prediction = {1 - 2 * contact * g0:.4f}")
print("Z, gamma, s_C, s_D, s_C-s_D, zeta(3)*gamma^2 (dimensionless)")
for Z, g, sc, sd in table:
    print(f"{Z} {g:.5f} {sc:.5f} {sd:.5f} {sc-sd:.5f} {zeta(3)*g*g:.5f}")
print("Z = 80, contributions to s by l: l, Chandrasekhar, Dirac")
for l in range(4):
    print(f"{l} {2 * (2 * l + 1) * shifts[l]:.5f} {parts[l]:.5f}")
print(f"Z = 80: Klein-Gordon remainder for l > {L_MAX} = {tail:.2e}")
print(f"  relative deviation of remainder at l = 3: {deviation[0]:.4f}")
print(f"  relative deviation at l = {L_MAX}: {deviation[1]:.4f}")
print(f"Z = 80: largest defect prediction error = {error:.1e}")
print("Z = 80 binding energies in hartree")
print(f"1s Schroedinger {80**2 / 2:.2f}")
print(f"1s Chandrasekhar {c_1s * c2:.2f}")
print(f"1s Brown-Ravenhall {br_1s * c2:.2f}")
print(f"1s Dirac {d_1s * c2:.2f}")
print(f"2p Chandrasekhar {c_2p * c2:.2f}")
print(f"2p1/2 Dirac {d_2p_half * c2:.2f}")
print(f"2p3/2 Dirac {d_2p_three * c2:.2f}")
print(f"Z = 80 regularized traces in hartree, mu = {mu * c2:.2f} hartree")
print(f"Chandrasekhar {trace_c * c2:.2f}")
print(f"Brown-Ravenhall {trace_br * c2:.2f}")
print(f"Dirac {trace_d * c2:.2f}")
Z, g, sc, sd = table[-1]
gap = (sc - sd) * Z**2
print(f"Z = 80 Scott coefficient 1/2-s, Chandrasekhar = {0.5 - sc:.5f}")
print(f"Z = 80 Scott coefficient 1/2-s, Dirac = {0.5 - sd:.5f}")
print(f"Z = 80 Scott energy, Chandrasekhar = {(0.5-sc)*Z**2:.1f} hartree")
print(f"Z = 80 Scott energy, Dirac = {(0.5 - sd) * Z**2:.1f} hartree")
print(f"Dirac minus Chandrasekhar = {gap:.1f} hartree")
print(f"  the same difference = {gap * hartree_kev:.2f} keV")
print("done: every assertion held")
```

Output:

```
speed of light c = 137.035999 a.u.
critical coupling 2/pi = 0.636620, Z = 87.24
(5/4) zeta(2) = 2.056168
zeta(3) = 1.202057
(5/4) zeta(2) - zeta(3) = 0.854111
Born integral = 0.333333
1s contact coefficient 8/(3 pi) = 0.84883
  same, extrapolated from 1s levels = 0.84979
gamma = 0.01: (s_C-s_D)/(zeta(3) gamma^2) = 0.9842
  two-term prediction = 0.9830
Z, gamma, s_C, s_D, s_C-s_D, zeta(3)*gamma^2 (dimensionless)
20 0.14595 0.04072 0.01832 0.02240 0.02560
40 0.29189 0.16531 0.07492 0.09039 0.10242
60 0.43784 0.41285 0.17540 0.23745 0.23044
80 0.58379 1.00510 0.33228 0.67282 0.40967
Z = 80, contributions to s by l: l, Chandrasekhar, Dirac
0 0.84244 0.16167
1 0.07826 0.08584
2 0.02781 0.02812
3 0.01408 0.01412
Z = 80: Klein-Gordon remainder for l > 6 = 2.80e-05
  relative deviation of remainder at l = 3: 0.1046
  relative deviation at l = 6: 0.0301
Z = 80: largest defect prediction error = 1.4e-06
Z = 80 binding energies in hartree
1s Schroedinger 3200.00
1s Chandrasekhar 5317.79
1s Brown-Ravenhall 3686.45
1s Dirac 3532.19
2p Chandrasekhar 841.59
2p1/2 Dirac 904.85
2p3/2 Dirac 817.81
Z = 80 regularized traces in hartree, mu = 158.02 hartree
Chandrasekhar 21904.53
Brown-Ravenhall 18066.15
Dirac 17674.29
Z = 80 Scott coefficient 1/2-s, Chandrasekhar = -0.50510
Z = 80 Scott coefficient 1/2-s, Dirac = 0.16772
Z = 80 Scott energy, Chandrasekhar = -3232.7 hartree
Z = 80 Scott energy, Dirac = 1073.4 hartree
Dirac minus Chandrasekhar = 4306.0 hartree
  the same difference = 117.17 keV
done: every assertion held
```
